# Opening angle after equal-mass collisions, with and without internal excitation: test program

```python
"""
Result under test: a particle of mass m and energy E0 hits a free particle of
equal mass at rest, and kinetic energy Q becomes internal excitation. Then
    m v1.v2 = Q,   cos(psi) = Q / (2 sqrt(E1 E2)),
    tan(psi) = sqrt(1 - 2Q/E0) * E0 * sin(theta) / Q.
psi: angle between final velocities v1, v2; E1, E2: final kinetic energies;
theta: scattering angle in the centre-of-mass frame; phi1, phi2: laboratory
angles from the beam. Thus psi = 90 deg for Q = 0 and psi < 90 deg for Q > 0.
Working units: eV, nm, fs; masses in eV fs^2 / nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

deg = np.pi / 180
beam = np.array([1.0, 0.0])


def angle(a, b):
    """Unsigned angle between two plane vectors, in radians."""
    return np.arctan2(abs(a[0] * b[1] - a[1] * b[0]), a @ b)


# ---------- conservation laws solved by root finding (v0 = 1, m = 1) ----------
def solve_conservation(phi, q, fast=True):
    """Final velocities for projectile angle phi and q = Q/E0."""
    direction = np.array([np.cos(phi), np.sin(phi)])

    def energy_residual(speed):
        v1 = speed * direction
        v2 = beam - v1
        return v1 @ v1 + v2 @ v2 + q - 1.0

    middle = np.cos(phi) / 2
    low, high = (middle, 1.0) if fast else (0.0, middle)
    speed = brentq(energy_residual, low, high, xtol=1e-15, rtol=1e-14)
    return speed * direction, beam - speed * direction


cases = [(p, q, True) for p in (15, 40, 60) for q in (0.0, 0.02, 0.1)]
cases += [(p, q, False) for p in (15, 40, 60) for q in (0.02, 0.1)]
cases += [(45, -0.02, True)]
for phi_deg, q, fast in cases:
    v1, v2 = solve_conservation(phi_deg * deg, q, fast)
    psi = angle(v1, v2)
    relative = v1 - v2
    theta = angle(beam, relative)
    root_energies = np.sqrt((v1 @ v1) * (v2 @ v2))
    assert abs(np.cos(psi) - q / (2 * root_energies)) < 1e-10
    assert abs(psi - np.arctan2(np.sqrt(1 - 2 * q) * np.sin(theta), q)) < 1e-10
    phi2 = angle(beam, v2)
    q_from_angles = (2 * np.sin(phi_deg * deg) * np.sin(phi2)
                     * np.cos(psi) / np.sin(psi) ** 2)
    assert abs(q_from_angles - q) < 1e-10
    if q == 0:
        assert abs(psi - np.pi / 2) < 1e-10
    else:
        assert (psi < np.pi / 2) == (q > 0)

# ---------- example parameters ----------
E0, Q = 10000.0, 200.0            # eV
mass_number, Z = 28, 14
unit_mass = const.atomic_mass * 1e12 / const.e
m = mass_number * unit_mass
v0 = np.sqrt(2 * E0 / m)

best = minimize_scalar(lambda p: -angle(*solve_conservation(p, Q / E0)),
                       bounds=(0.2, 1.1), method="bounded",
                       options={"xatol": 1e-9})
psi_max = np.arccos(Q / (E0 - Q))
assert abs(-best.fun - psi_max) < 1e-9


# ---------- general collision built in the centre-of-mass frame ----------
def collide(m1, m2, velocity, target_velocity, loss, theta):
    total = m1 + m2
    reduced = m1 * m2 / total
    centre = (m1 * velocity + m2 * target_velocity) / total
    incoming = velocity - target_velocity
    speed = np.sqrt(incoming @ incoming - 2 * loss / reduced)
    n = np.array([np.cos(theta), np.sin(theta)])
    return centre + m2 / total * speed * n, centre - m1 / total * speed * n


at_rest = np.zeros(2)
for target_number in (27, 29, 60):
    for loss in (0.0, Q):
        m2 = target_number * unit_mass
        v1, v2 = collide(m, m2, v0 * beam, at_rest, loss, 70 * deg)
        e1, e2 = m * (v1 @ v1) / 2, m2 * (v2 @ v2) / 2
        predicted = ((m - m2) * e2 + m * loss) / (2 * np.sqrt(m * m2 * e1 * e2))
        assert abs(np.cos(angle(v1, v2)) - predicted) < 1e-10
        if loss == 0:
            assert (angle(v1, v2) < np.pi / 2) == (m2 < m)

u_test = np.array([0.013, -0.021])
v1, v2 = collide(m, m, v0 * beam, u_test, Q, 55 * deg)
assert abs(m * (v1 @ v2) - Q - m * v0 * u_test[0]) < 1e-7

# ---------- Newtonian trajectories with the ZBL potential ----------
coulomb = Z ** 2 * const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9
screening = 0.8854 * bohr / (2 * Z ** 0.23)
weights = np.array([0.1818, 0.5099, 0.2802, 0.02817])
decays = np.array([3.2, 0.9423, 0.4029, 0.2016]) / screening
step_width = 0.05                 # nm, range over which Q is taken up


def trajectory(energy, impact, loss):
    """Two-body path in the laboratory; returns v1, v2, closest distance."""
    start = 1.0
    speed = np.sqrt(2 * energy / m)

    def motion(t, y, closest, step):
        separation = y[0:2] - y[2:4]
        r = np.sqrt(separation @ separation)
        force = coulomb / r * np.sum(weights * np.exp(-decays * r)
                                     * (1 / r + decays))
        if step:
            s = (r - closest) / step_width
            force -= step * 2 * s / step_width * np.exp(-s * s)
        acceleration = force * separation / (r * m)
        return np.concatenate((y[4:8], acceleration, -acceleration))

    def turning(t, y, closest, step):
        return (y[0:2] - y[2:4]) @ (y[4:6] - y[6:8])
    turning.terminal = True
    turning.direction = 1

    options = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    y0 = np.array([-start, impact, 0, 0, speed, 0, 0, 0], dtype=float)
    inward = solve_ivp(motion, (0, 3 * start / speed), y0, events=turning,
                       args=(0.0, 0.0), **options)
    assert inward.status == 1
    y_turn = inward.y[:, -1]
    closest = np.linalg.norm(y_turn[0:2] - y_turn[2:4])
    outward = solve_ivp(motion, (0, 1.5 * start / speed), y_turn,
                        args=(closest, loss), **options)
    assert outward.success
    y = outward.y[:, -1]
    return y[4:6], y[6:8], closest


impact = 0.010                    # nm
runs = {}
for loss in (0.0, Q):
    v1, v2, closest = trajectory(E0, impact, loss)
    e1, e2 = m * (v1 @ v1) / 2, m * (v2 @ v2) / 2
    psi = angle(v1, v2)
    theta = angle(beam, v1 - v2)
    assert abs(E0 - e1 - e2 - loss) < 1e-2
    assert abs(psi - np.arccos(loss / (2 * np.sqrt(e1 * e2)))) < 1e-5
    f = np.sqrt(1 - 2 * loss / E0)
    assert abs(psi - np.arctan2(f * E0 * np.sin(theta), loss)) < 1e-5
    phi1, phi2 = angle(beam, v1), angle(beam, v2)
    recovered = (2 * E0 * np.sin(phi1) * np.sin(phi2)
                 * np.cos(psi) / np.sin(psi) ** 2)
    assert abs(recovered - loss) < 0.1
    runs[loss] = (closest, theta, phi1, phi2, psi, e1, e2, recovered)

# ---------- sizes of neglected effects ----------
heavy = (mass_number + 1) * unit_mass
psi_heavy = {loss: angle(*collide(m, heavy, v0 * beam, at_rest, loss, np.pi / 2))
             for loss in (0.0, Q)}

temperature, quantum = 300.0, 0.040      # K, eV (rough vibrational quantum)
kT = const.k * temperature / const.e
levels = (np.arange(400) + 0.5) * quantum
boltzmann = np.exp(-(levels - levels[0]) / kT)
kinetic_axis = 0.5 * np.sum(levels * boltzmann) / np.sum(boltzmann)
assert abs(kinetic_axis - quantum / 4 / np.tanh(quantum / (2 * kT))) < 1e-12
u_rms = np.sqrt(2 * kinetic_axis / m)
psi_thermal = [angle(*collide(m, m, v0 * beam, s * u_rms * beam, Q, np.pi / 2))
               for s in (-1, 1)]
thermal_shift = (psi_thermal[0] - psi_thermal[1]) / 2

neighbour_distance = 0.12         # nm, rough half spacing of neighbours
E_share = (E0 - Q) / 2
v1, v2, _ = trajectory(E_share, neighbour_distance, 0.0)
neighbour_deflection = angle(beam, v1)

electron_kick = np.sqrt(const.m_e * Q
                        / (mass_number * const.atomic_mass * E_share))
binding = 15.0                    # eV, rough displacement energy
vibration_period = const.h / (quantum * const.e) * 1e15
passage_time = 0.1 / v0


def relativistic_cosine(gamma):
    """Elastic, equal sharing: boost the centre-of-mass momenta to the lab."""
    momentum = np.sqrt(gamma ** 2 - 1)
    beta = momentum / (gamma + 1)
    g = 1 / np.sqrt(1 - beta ** 2)
    transverse = np.sqrt(g ** 2 - 1)
    along = g * beta * g
    a, b = np.array([along, transverse]), np.array([along, -transverse])
    return (a @ b) / (a @ a)


for gamma in (1.1, 1.5, 3.0):
    assert abs(relativistic_cosine(gamma) - (gamma - 1) / (gamma + 3)) < 1e-12
rest_energy = mass_number * const.atomic_mass * const.c ** 2 / const.e
excess = E0 / rest_energy
relativistic_deficit = np.arcsin(excess / (4 + excess))

# ---------- output ----------
print(f"Beam energy E0 = {E0/1000:.1f} keV")
print(f"Excitation energy Q = {Q:.0f} eV")
print(f"Mass = {mass_number} u, atomic number = {Z}")
print(f"Beam speed = {v0:.4f} nm/fs")
print(f"Largest possible Q = {E0/2:.0f} eV")
print(f"Velocity factor f = {np.sqrt(1-2*Q/E0):.5f}")
v1, v2 = collide(m, m, v0 * beam, at_rest, Q, np.pi / 2)
print("Equal sharing (theta = 90 deg):")
print(f"  energy of each particle = {m*(v1@v1)/2:.1f} eV")
print(f"  m v1.v2 = {m*(v1@v2):.2f} eV")
print(f"  cos psi = {np.cos(angle(v1, v2)):.6f}")
print(f"  psi = {angle(v1, v2)/deg:.3f} deg")
print(f"  deficit from 90 deg = {90-angle(v1, v2)/deg:.3f} deg")
print(f"  small-Q estimate of deficit = {Q/E0/deg:.3f} deg")
print("Fixed Q: theta (deg), E1 (eV), E2 (eV), psi (deg)")
for theta_deg in (150, 90, 60, 30, 10, 1):
    v1, v2 = collide(m, m, v0 * beam, at_rest, Q, theta_deg * deg)
    print(f"  {theta_deg:4d} {m*(v1@v1)/2:9.2f} {m*(v2@v2)/2:9.2f}"
          f" {angle(v1, v2)/deg:8.3f}")
print(f"Trajectory impact parameter = {impact:.3f} nm")
for loss, label in ((0.0, "Elastic"), (Q, "Inelastic")):
    closest, theta, phi1, phi2, psi, e1, e2, recovered = runs[loss]
    print(f"{label} trajectory:")
    print(f"  closest distance = {closest:.4f} nm")
    print(f"  theta = {theta/deg:.3f} deg")
    print(f"  phi1 = {phi1/deg:.3f} deg, phi2 = {phi2/deg:.3f} deg")
    print(f"  psi = {psi/deg:.3f} deg")
    print(f"  E1 = {e1:.1f} eV, E2 = {e2:.1f} eV")
    print(f"  Q recovered from angles = {abs(recovered):.1f} eV")
print("Neglected effects, near equal sharing:")
print(f"  29 u target, elastic: psi = {psi_heavy[0.0]/deg:.3f} deg")
print(f"  29 u target, with Q: psi = {psi_heavy[Q]/deg:.3f} deg")
print(f"  temperature = {temperature:.0f} K, quantum = {quantum*1000:.0f} meV")
print(f"  target kinetic energy per axis = {kinetic_axis*1000:.1f} meV")
print(f"  rms thermal shift of psi = {thermal_shift/deg:.3f} deg")
print(f"  neighbour passed at {neighbour_distance:.2f} nm:"
      f" deflection = {neighbour_deflection/deg:.3f} deg")
print(f"  electron of energy Q: kick up to {electron_kick/deg:.3f} deg")
print(f"  binding {binding:.0f} eV / recoil energy = {binding/E_share:.4f}")
print(f"  time to cross 0.1 nm = {passage_time:.2f} fs")
print(f"  vibration period = {vibration_period:.0f} fs")
print(f"  relativistic deficit = {relativistic_deficit/deg:.1e} deg")
print("checks complete")
```

Running it gives:

```
Beam energy E0 = 10.0 keV
Excitation energy Q = 200 eV
Mass = 28 u, atomic number = 14
Beam speed = 0.2625 nm/fs
Largest possible Q = 5000 eV
Velocity factor f = 0.97980
Equal sharing (theta = 90 deg):
  energy of each particle = 4900.0 eV
  m v1.v2 = 200.00 eV
  cos psi = 0.020408
  psi = 88.831 deg
  deficit from 90 deg = 1.169 deg
  small-Q estimate of deficit = 1.146 deg
Fixed Q: theta (deg), E1 (eV), E2 (eV), psi (deg)
   150    657.36   9142.64   87.662
    90   4900.00   4900.00   88.831
    60   7349.49   2450.51   88.650
    30   9142.64    657.36   87.662
    10   9724.55     75.45   83.296
     1   9798.23      1.77   40.530
Trajectory impact parameter = 0.010 nm
Elastic trajectory:
  closest distance = 0.0206 nm
  theta = 93.505 deg
  phi1 = 46.753 deg, phi2 = 43.247 deg
  psi = 90.000 deg
  E1 = 4694.3 eV, E2 = 5305.7 eV
  Q recovered from angles = 0.0 eV
Inelastic trajectory:
  closest distance = 0.0206 nm
  theta = 93.276 deg
  phi1 = 46.019 deg, phi2 = 42.810 deg
  psi = 88.829 deg
  E1 = 4620.0 eV, E2 = 5180.0 eV
  Q recovered from angles = 200.0 eV
Neglected effects, near equal sharing:
  29 u target, elastic: psi = 91.005 deg
  29 u target, with Q: psi = 89.856 deg
  temperature = 300 K, quantum = 40 meV
  target kinetic energy per axis = 15.4 meV
  rms thermal shift of psi = 0.145 deg
  neighbour passed at 0.12 nm: deflection = 0.694 deg
  electron of energy Q: kick up to 0.051 deg
  binding 15 eV / recoil energy = 0.0031
  time to cross 0.1 nm = 0.38 fs
  vibration period = 103 fs
  relativistic deficit = 5.5e-06 deg
checks complete
```
